Dear colleague,

Liquid sulfur hexafluoride that enters a cylinder's outlet passage can start to boil at the narrowest point, and the boiling then limits the flow. Here is the problem with its data, followed by the solution.

\textbf{Problem.} A cylinder stands valve-down, so that liquid enters the outlet passage. The passage converges to a throat of diameter $d=4\ \mathrm{mm}$ and opens there into a receiver. The liquid is at rest in the cylinder at $T_0=293\ \mathrm{K}$. A pad gas that does not dissolve holds it at an absolute pressure $p_0$, at or above its vapour pressure $p_s$.

The liquid is a model of sulfur hexafluoride, and all its properties are assumed. At $T_0$ they are:
\begin{itemize}
\item vapour pressure $p_s=2.1\ \mathrm{MPa}$ (assumed);
\item specific latent heat $L=65\ \mathrm{kJ\,kg^{-1}}$ (assumed);
\item specific volume of the liquid $v_f=0.72\ \mathrm{cm^3\,g^{-1}}$ (assumed);
\item specific volume change on evaporation $v_{fg}=5\ \mathrm{cm^3\,g^{-1}}$ (assumed);
\item specific heat capacity of the liquid $c_f=1.2\ \mathrm{kJ\,kg^{-1}\,K^{-1}}$ (assumed).
\end{itemize}

Find (a) the smallest mass flux at which the flow chokes just as flashing begins, (b) the cylinder pressure $p_0$ that this requires, and (c) the mass flow through the throat. Then show what (c) says about the same cylinder without its pad.

\textbf{Premises.} The flow is steady, one-dimensional, adiabatic and frictionless, and gravity is left out. Liquid and vapour share one velocity, temperature and pressure, and boiling starts without delay at the vapour pressure. The liquid has constant $v_f$ and $c_f$. The vapour-pressure curve $P(T)$, with $P(T_0)=p_s$, has $P'>0$ and $P''>0$. The receiver pressure lies below $p_s$, and some liquid remains down to that pressure.

\textbf{Solution.} \emph{Step 1: the expansion.} These premises make the flow isentropic. The entropy of the incompressible liquid depends on temperature alone, so the liquid stays at $T_0$ until its pressure has fallen to $p_s$. Below $p_s$ a mass fraction $x$ is vapour. The entropy of evaporation is $v_{fg}P'(T)$ by the Clapeyron relation, with $v_{fg}$ taken at $T$. Constant total entropy therefore requires
\begin{equation}
x\,v_{fg}\,P'(T)=c_f\ln\frac{T_0}{T}.
\end{equation}
The specific volume of the mixture is then
\begin{equation}
v=v_f+x\,v_{fg}=v_f+\frac{c_f}{P'(T)}\ln\frac{T_0}{T}.
\end{equation}
Let $w=-dv/dp$ along this path. Differentiating with respect to $T$ and dividing by $P'$ gives
\begin{equation}
w=\frac{c_f}{T\,P'^2}+\frac{c_f\,P''}{P'^3}\ln\frac{T_0}{T}.
\end{equation}
As $T$ falls below $T_0$, the first term grows, because $T$ and $P'$ both shrink, and the second becomes positive. Hence $w$ exceeds its value at the onset of flashing,
\begin{equation}
w_*=\frac{c_f}{T_0\,P'(T_0)^2}.
\end{equation}

\emph{Step 2: the choking condition.} For velocity $u$, the mass flux is $G=u/v$. The momentum equation, $u\,du=-v\,dp$, gives
\begin{equation}
\frac{d(G^2)}{dp}=\frac{2}{v}\left(G^2w-1\right).
\end{equation}
In the liquid $w=0$, so $G$ rises as the pressure falls. In a converging passage $G$ must rise all the way to the throat, so the flow chokes at the pressure where $G$ is greatest.

Let $G_s$ be the flux at $p_s$. To compare it with the flux at lower pressures, take $D=u^2-G_s^2v^2$, which vanishes at $p_s$. Below $p_s$ it obeys
\begin{equation}
\frac{dD}{dp}=2v\left(G_s^2w-1\right).
\end{equation}
If $G_s^2w_*\ge 1$, this derivative is positive at every pressure below $p_s$. Then $D<0$ there, which means $G<G_s$, and the flow chokes at the onset of flashing. If $G_s^2w_*<1$, then $D>0$ just below $p_s$, and the greatest flux comes after flashing has begun. The smallest flux of the first kind is therefore $G_*=w_*^{-1/2}$. With the Clapeyron relation in the form $P'(T_0)=L/(T_0v_{fg})$ it becomes
\begin{equation}
G_*=\frac{L}{v_{fg}\sqrt{T_0\,c_f}}.
\end{equation}

\emph{(a) Mass flux.} The two factors are
\begin{equation}
\frac{L}{v_{fg}}=\frac{65\ \mathrm{kJ\,kg^{-1}}}{5\ \mathrm{cm^3\,g^{-1}}}=13\ \mathrm{MPa},
\end{equation}
\begin{equation}
\sqrt{T_0c_f}=\sqrt{293\ \mathrm{K}\times 1.2\ \mathrm{kJ\,kg^{-1}\,K^{-1}}}=593\ \mathrm{m\,s^{-1}}.
\end{equation}
Since $1\ \mathrm{Pa\,s\,m^{-1}}=1\ \mathrm{kg\,m^{-2}\,s^{-1}}$, their quotient is a mass flux:
\begin{equation}
G_*=\frac{13\ \mathrm{MPa}}{593\ \mathrm{m\,s^{-1}}}=2.19\ \mathrm{kg\,cm^{-2}\,s^{-1}}.
\end{equation}

\emph{(b) Cylinder pressure.} The liquid must already move at $u_*=G_*v_f=15.8\ \mathrm{m\,s^{-1}}$ when it reaches $p_s$. Integrating the momentum equation from rest at constant $v_f$ gives the overpressure that supplies this speed:
\begin{equation}
\Delta p_*=p_0-p_s=\frac{u_*^2}{2v_f}=\frac{G_*^2v_f}{2}=0.173\ \mathrm{MPa}.
\end{equation}
The cylinder must therefore stand at
\begin{equation}
p_0=2.1\ \mathrm{MPa}+0.173\ \mathrm{MPa}=2.27\ \mathrm{MPa}.
\end{equation}

\emph{(c) Mass flow.} With the throat area $A=\pi d^2/4=12.6\ \mathrm{mm^2}$,
\begin{equation}
\dot m_*=G_*A=2.19\ \mathrm{kg\,cm^{-2}\,s^{-1}}\times 0.126\ \mathrm{cm^2}=276\ \mathrm{g\,s^{-1}}.
\end{equation}

\textbf{The cylinder without its pad.} Now $p_0=p_s$, so the liquid is still at rest when flashing can begin, and $G_s=0$. The greatest flux lies at a lower pressure. There $d(G^2)/dp$ is zero or, if the greatest flux occurs at the receiver pressure itself, at most zero. In both cases $G^2\le 1/w<1/w_*$, and therefore
\begin{equation}
G<G_*,\qquad \dot m<\dot m_*=276\ \mathrm{g\,s^{-1}}.
\end{equation}
Under the stated premises, the result of (c) is thus an upper bound on the liquid-fed release from the unpadded model cylinder.

A pad stronger than $\Delta p_*$ removes that bound. The flow still chokes at the onset of flashing, but the liquid arrives faster, and for $\Delta p=p_0-p_s\ge\Delta p_*$
\begin{equation}
G=\sqrt{\frac{2\,\Delta p}{v_f}}=G_*\sqrt{\frac{\Delta p}{\Delta p_*}}.
\end{equation}
Four times the threshold overpressure thus doubles the mass flow. When you estimate a release, you therefore need the pad pressure as well as the temperature.